\textbf{Student:} I want the work needed to pull a liquid off a solid, and I know nothing beyond what each material does by itself. Why should data on two separate materials determine what happens between them?

\textbf{Lecturer:} They do so under premises about the forces. Let materials 1 and 2 fill half-spaces with flat, sharp faces and uniform number densities \(n_1\) and \(n_2\). They are separated reversibly in vacuum at fixed temperature \(T\). A molecule of material \(i\) and one of material \(j\) at distance \(r\) contribute \(-C_{ij}/r^6\) to the free energy, with \(C_{ij}>0\), and these contributions add over pairs. Short-range repulsion is represented by a contact gap \(D_{ij}\) between the faces, and its own work is left out.

\textbf{Student:} Molecules in a liquid move. Will they not rearrange when the new face appears?

\textbf{Lecturer:} The model excludes that: the centres of the molecules keep their arrangement within each body. Pairs inside one body then contribute the same before and after separation, so the work comes from pairs across the gap.

Take one molecule of material 1 at height \(z\) above the face of material 2. A plane of material 2 at distance \(s\) from the molecule contributes through
\begin{equation}
\int_0^\infty \frac{2\pi\rho\,d\rho}{(\rho^2+s^2)^3}=\frac{\pi}{2s^4}.
\label{eq:plane}
\end{equation}
Integrating over the planes from \(s=z\) to infinity gives \(\pi/(6z^3)\). Summing over the molecules of material 1 above a unit area, from \(z=D_{12}\) upward, gives the work of adhesion per area:
\begin{equation}
W_{12}=C_{12}n_1n_2\int_{D_{12}}^\infty\frac{\pi}{6z^3}\,dz
=\frac{\pi C_{12}n_1n_2}{12D_{12}^2}.
\label{eq:work}
\end{equation}
It is positive because we work against attraction.

\textbf{Student:} That contains densities, pair constants and a gap. I was promised surface tensions.

\textbf{Lecturer:} Apply the same formula to two halves of one material. Cutting it creates two faces, each costing free energy \(\gamma_i\) per area, so
\begin{equation}
W_{ii}=2\gamma_i=\frac{\pi C_{ii}n_i^2}{12D_{ii}^2}.
\label{eq:cohesion}
\end{equation}
Now divide \(W_{12}\) by \(\sqrt{W_{11}W_{22}}\). The densities cancel, leaving
\begin{equation}
W_{12}=2\Phi\sqrt{\gamma_1\gamma_2},\qquad
\Phi=\frac{C_{12}}{\sqrt{C_{11}C_{22}}}\,\frac{D_{11}D_{22}}{D_{12}^2}.
\label{eq:gg}
\end{equation}
This is the Girifalco--Good rule.

\textbf{Student:} It looks as if you have hidden the difficulty in \(\Phi\).

\textbf{Lecturer:} Then let us calculate it. Suppose the pair constants obey the geometric mean, \(C_{12}=\sqrt{C_{11}C_{22}}\), and the gap is the arithmetic mean, \(D_{12}=(D_{11}+D_{22})/2\). Then
\begin{equation}
\Phi=\frac{4D_{11}D_{22}}{(D_{11}+D_{22})^2}\le 1,
\label{eq:size}
\end{equation}
because the denominator minus the numerator is \((D_{11}-D_{22})^2\). Equal gaps give \(\Phi=1\).

\textbf{Student:} And why should pair constants obey a geometric mean? That could be a convenient guess.

\textbf{Lecturer:} For dispersion forces we can find the condition. Let \(\alpha_i(i\omega)\) be the isotropic polarizability, expressed as a volume, at imaginary frequency. Without retardation, the Casimir--Polder formula reads
\begin{equation}
C_{12}^d=\frac{3\hbar}{\pi}\int_0^\infty
\alpha_1(i\omega)\alpha_2(i\omega)\,d\omega .
\label{eq:cp}
\end{equation}
The Cauchy--Schwarz inequality then gives \(C_{12}^d\le\sqrt{C_{11}^dC_{22}^d}\). Equality holds if the two polarizabilities are proportional to each other at all frequencies. That proportionality is our premise.

\textbf{Student:} What does the mean cost me if they are not proportional?

\textbf{Lecturer:} Give each molecule one resonance, \(\alpha_i(i\omega)=\alpha_{i0}/(1+\omega^2/\omega_i^2)\). The integral becomes \(\pi\alpha_{10}\alpha_{20}\omega_1\omega_2/[2(\omega_1+\omega_2)]\), and therefore
\begin{equation}
\frac{C_{12}^d}{\sqrt{C_{11}^dC_{22}^d}}
=\frac{2\sqrt{\omega_1\omega_2}}{\omega_1+\omega_2}.
\label{eq:london}
\end{equation}
In this model, a resonance ratio of 2 multiplies the geometric mean by 0.943. Equal resonance frequencies restore it.

\textbf{Student:} So far there are no permanent dipoles. Can I put them into the same square root?

\textbf{Lecturer:} They need their own. Let molecule \(i\) carry a point dipole of magnitude \(p_i\), free to rotate classically about its fixed centre. For unit vectors \(\mathbf e_1,\mathbf e_2\) along the dipoles and \(\hat{\mathbf r}\) along the line joining them, the pair energy is
\begin{equation}
u_{12}=\frac{p_1p_2}{4\pi\varepsilon_0r^3}
\left[\mathbf e_1\cdot\mathbf e_2
-3(\mathbf e_1\cdot\hat{\mathbf r})(\mathbf e_2\cdot\hat{\mathbf r})\right].
\label{eq:dipole}
\end{equation}
Let \(U\) be the sum of all pair energies, and let angle brackets denote averages over independent, uniformly distributed orientations. We keep the free energy to second order in \(U/(k_BT)\):
\begin{equation}
\Delta F=\langle U\rangle-
\frac{\langle U^2\rangle-\langle U\rangle^2}{2k_BT}.
\label{eq:cumulant}
\end{equation}
The first average vanishes because reversing one dipole reverses the sign of its pair energy.

\textbf{Student:} But \(U^2\) contains products of different pairs. Does that not ruin your sum over pairs?

\textbf{Lecturer:} In a product of two different pairs, at least one dipole appears once. Averaging over its orientation gives zero. The squares survive, so this contribution is additive over pairs.

For one square, average first over \(\mathbf e_2\). The mean of \((\mathbf v\cdot\mathbf e_2)^2\) is \(v^2/3\), where \(\mathbf v=\mathbf e_1-3(\mathbf e_1\cdot\hat{\mathbf r})\hat{\mathbf r}\). Since \(v^2=1+3(\mathbf e_1\cdot\hat{\mathbf r})^2\) has mean 2, the squared bracket in \eqref{eq:dipole} has mean \(2/3\). Thus
\begin{equation}
-\frac{\langle u_{12}^2\rangle}{2k_BT}=-\frac{C_{12}^p}{r^6},
\qquad
C_{12}^p=\frac{p_1^2p_2^2}{3(4\pi\varepsilon_0)^2k_BT}.
\label{eq:keesom}
\end{equation}
The right-hand side factorizes into one factor for each molecule, so \(C_{12}^p=\sqrt{C_{11}^pC_{22}^p}\).

\textbf{Student:} A permanent dipole can also polarize its neighbour. Where did that go?

\textbf{Lecturer:} We set that induction term to zero as a further premise. The total pair constant is then \(C_{ij}=C_{ij}^d+C_{ij}^p\). Each part contributes to the surface tension through \eqref{eq:cohesion}, so \(\gamma_i=\gamma_i^d+\gamma_i^p\), where \(d\) denotes dispersion and \(p\) denotes polar.

For the two-part rule we choose the gap premise \(D_{12}^2=D_{11}D_{22}\). Applying \eqref{eq:work} to each part gives the Owens--Wendt rule:
\begin{equation}
W_{12}=2\sqrt{\gamma_1^d\gamma_2^d}
+2\sqrt{\gamma_1^p\gamma_2^p}.
\label{eq:ow}
\end{equation}

\textbf{Student:} You used an arithmetic mean for the gap a moment ago. Are you changing the rules?

\textbf{Lecturer:} I am changing a premise, and it must be stated. The two choices coincide when \(D_{11}=D_{22}\). With the arithmetic gap, both terms in \eqref{eq:ow} would carry the factor \eqref{eq:size}.

\textbf{Student:} Then why not add the parts first and take one square root of the totals?

\textbf{Lecturer:} Compare the squares:
\begin{equation}
\gamma_1\gamma_2-
\left(\sqrt{\gamma_1^d\gamma_2^d}+\sqrt{\gamma_1^p\gamma_2^p}\right)^2
=\left(\sqrt{\gamma_1^d\gamma_2^p}-\sqrt{\gamma_1^p\gamma_2^d}\right)^2.
\label{eq:mismatch}
\end{equation}
The right-hand side cannot be negative. One square root of the totals therefore gives at least as much adhesion as the two-part rule. They agree when \(\gamma_1^d\gamma_2^p=\gamma_1^p\gamma_2^d\). Otherwise the mismatch appears as a Girifalco--Good factor
\begin{equation}
\Phi=\frac{\sqrt{\gamma_1^d\gamma_2^d}+\sqrt{\gamma_1^p\gamma_2^p}}
{\sqrt{\gamma_1\gamma_2}}<1.
\label{eq:phi}
\end{equation}

\textbf{Student:} And if one material has no polar part?

\textbf{Lecturer:} The second product vanishes. For \(\gamma_2^p=0\), we have \(\gamma_2=\gamma_2^d\), and
\begin{equation}
W_{12}=2\sqrt{\gamma_1^d\gamma_2}.
\label{eq:fowkes}
\end{equation}
This is the Fowkes rule. The polar part of material 1 still contributes to \(\gamma_1\), but it does not contribute to this adhesion.

\textbf{Student:} I cannot pull a drop off a film and read \(W_{12}\) from a dial. I can read a contact angle.

\textbf{Lecturer:} Let \(s\) label the solid and \(l\) the liquid. When the interface is separated, it disappears and two free faces appear. Dupr\'e's relation is therefore
\begin{equation}
W_{sl}=\gamma_s+\gamma_l-\gamma_{sl}.
\label{eq:dupre}
\end{equation}
Substituting \eqref{eq:ow} also gives the interfacial tension:
\begin{equation}
\gamma_{sl}=\left(\sqrt{\gamma_s^d}-\sqrt{\gamma_l^d}\right)^2
+\left(\sqrt{\gamma_s^p}-\sqrt{\gamma_l^p}\right)^2.
\label{eq:interface}
\end{equation}

Now let the solid be smooth, rigid and homogeneous, and let the liquid leave it unchanged. Let the vapour leave both free-surface tensions at their vacuum values. For an equilibrium contact angle \(0<\theta<\pi\), measured through the liquid, Young's equation is
\begin{equation}
\gamma_s=\gamma_{sl}+\gamma_l\cos\theta.
\label{eq:young}
\end{equation}
Eliminating \(\gamma_s-\gamma_{sl}\) from \eqref{eq:dupre} gives
\begin{equation}
W_{sl}=\gamma_l(1+\cos\theta).
\label{eq:yd}
\end{equation}

\textbf{Student:} That is one equation with two unknowns, \(\gamma_s^d\) and \(\gamma_s^p\).

\textbf{Lecturer:} So use more than one liquid. Equate \eqref{eq:yd} to the Owens--Wendt work and divide by \(2\sqrt{\gamma_l^d}\), which requires \(\gamma_l^d>0\):
\begin{equation}
\underbrace{\frac{\gamma_l(1+\cos\theta)}{2\sqrt{\gamma_l^d}}}_{y}
=\sqrt{\gamma_s^d}
+\sqrt{\gamma_s^p}\,
\underbrace{\sqrt{\frac{\gamma_l^p}{\gamma_l^d}}}_{x}.
\label{eq:line}
\end{equation}
Every quantity in \(x\) and \(y\) belongs to the liquid or to the angle reading. For one solid, \(y\) is linear in \(x\), with intercept \(\sqrt{\gamma_s^d}\) and slope \(\sqrt{\gamma_s^p}\).

\textbf{Student:} Will any two liquids do?

\textbf{Lecturer:} Their values of \(x\) must differ. Liquids without a polar part all lie at \(x=0\), so they determine the intercept and leave the slope unknown. Both square roots are non-negative by definition. A negative fitted intercept or slope would therefore contradict the premises; squaring it would hide the contradiction.

\textbf{Student:} What if the liquid spreads? May I enter \(\theta=0\)?

\textbf{Lecturer:} No, because our use of Young's equation assumed a finite angle. For the rule to predict such an angle, it must give \(0<W_{sl}<2\gamma_l\). For a liquid without a polar part, \eqref{eq:fowkes} turns the upper bound into \(\gamma_l>\gamma_s^d\).

\textbf{Student:} Show me one case, and let the line predict something I did not put in.

\textbf{Lecturer:} Take a model dielectric film on a wafer and three model liquids. The tension components in the table are assumed. The two angles are given readings of the exercise.

\begin{center}
\begin{tabular}{lccc}
Liquid & \(\gamma_l^d\) (J\,m\(^{-2}\)) & \(\gamma_l^p\) (J\,m\(^{-2}\)) & \(\theta\) \\
A & 0.045 & 0 & 51\(^\circ\) \\
B & 0.030 & 0.020 & to be predicted \\
C & 0.022 & 0.050 & 74\(^\circ\)
\end{tabular}
\end{center}

Liquid A has \(x_A=0\), so its ordinate is the intercept:
\begin{equation}
\gamma_s^d=y_A^2=\frac{\gamma_A(1+\cos\theta_A)^2}{4}.
\label{eq:intercept}
\end{equation}
This gives \(\gamma_s^d=\) 0.0299 J\,m\(^{-2}\). Liquid C has \(x_C=\) 1.51, and the slope gives
\begin{equation}
\gamma_s^p=\left(\frac{y_C-y_A}{x_C}\right)^2.
\label{eq:slope}
\end{equation}
Here \(y_C>y_A\), so the slope is positive as required. The result is \(\gamma_s^p=\) 0.00823 J\,m\(^{-2}\), and the total is \(\gamma_s=\) 0.0381 J\,m\(^{-2}\).

\textbf{Student:} Two points always give me a line. Now use liquid B.

\textbf{Lecturer:} Its predicted work of adhesion from \eqref{eq:ow} is 0.0855 J\,m\(^{-2}\). Solving \eqref{eq:yd} for the angle,
\begin{equation}
\theta_B=\arccos\left(\frac{W_{sB}}{\gamma_B}-1\right),
\label{eq:prediction}
\end{equation}
gives \(\theta_B=\) 44.7\(^\circ\).

\textbf{Student:} B has a larger total surface tension than A, yet you predict a smaller angle. Is that the polar term?

\textbf{Lecturer:} Remove that term from the work and keep everything else. The angle becomes 78.6\(^\circ\), which is larger than A's. The polar product therefore reverses the order of the two angles in this model.

\textbf{Student:} Could I have used one common \(\Phi\) for B and C instead?

\textbf{Lecturer:} Equation \eqref{eq:phi} gives \(\Phi=\) 0.980 for B and \(\Phi=\) 0.877 for C on the same film. The two-part rule supplies a separate factor for each liquid, from the same two components of the solid.